# Transfer length from the front and end resistances of a planar contact: a program that tests the result

```python
"""Front and end resistance of a planar contact of finite length.

Result under test: Rf = Z coth(L/LT), Re = Z / sinh(L/LT), Rf/Re = cosh(L/LT),
so that LT = L / arccosh(Rf/Re) whatever the sheet resistance outside.
  L, W   contact length and width (um)
  Rsh    film sheet resistance outside the contact (ohm per square)
  Rsk    film sheet resistance under the contact (ohm per square)
  rho_c  specific contact resistance (ohm um^2)
  LT     transfer length sqrt(rho_c/Rsk);  Z = sqrt(Rsk rho_c)/W
  Rf, Re film potential at the front / far edge, relative to the metal,
         divided by the current that enters at the front edge
The tests use resistor networks built from Ohm's law and current conservation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def network_potentials(start, end, conductance, injected, grounded):
    """Node potentials of a resistor network with one grounded node."""
    size = len(injected)
    rows = np.concatenate([start, end, start, end])
    cols = np.concatenate([start, end, end, start])
    vals = np.concatenate([conductance, conductance, -conductance, -conductance])
    matrix = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsr()
    keep = np.delete(np.arange(size), grounded)
    potential = np.zeros(size)
    potential[keep] = spsolve(matrix[keep][:, keep].tocsc(), injected[keep])
    return potential


def interface_conductances(rho_c, length, width, cells):
    shunt = np.full(cells + 1, length / cells * width / rho_c)
    shunt[[0, -1]] *= 0.5
    return shunt


def contact_profile(Rsk, rho_c, length, width, metal_sheet=0.0,
                    front_face=0.0, far_face=0.0, cells=1000):
    """Film potentials for unit current; metal is grounded at the far edge."""
    step = length / cells
    film = np.arange(cells + 1)
    shunt = interface_conductances(rho_c, length, width, cells)
    shunt[0] += front_face * width / rho_c
    shunt[-1] += far_face * width / rho_c
    if metal_sheet > 0:
        metal = film + cells + 1
    else:
        metal = np.full(cells + 1, cells + 1)
    start, end = [film[:-1], film], [film[1:], metal]
    cond = [np.full(cells, width / (Rsk * step)), shunt]
    if metal_sheet > 0:
        start.append(metal[:-1])
        end.append(metal[1:])
        cond.append(np.full(cells, width / (metal_sheet * step)))
    injected = np.zeros(metal[-1] + 1)
    injected[0] = 1.0
    potential = network_potentials(np.concatenate(start), np.concatenate(end),
                                   np.concatenate(cond), injected, metal[-1])
    return potential[:cells + 1]


def two_contact_resistance(spacing, Rsh, Rsk, rho_c, length, width, cells=1000):
    """Metal-to-metal resistance of two identical contacts on one film."""
    first = np.arange(cells + 1)
    second = first + cells + 1
    metal_a, metal_b = 2 * cells + 2, 2 * cells + 3
    series = np.full(cells, width * cells / (Rsk * length))
    shunt = interface_conductances(rho_c, length, width, cells)
    start = np.concatenate([first[:-1], second[:-1], [first[-1]], first, second])
    end = np.concatenate([first[1:], second[1:], [second[0]],
                          np.full(cells + 1, metal_a), np.full(cells + 1, metal_b)])
    cond = np.concatenate([series, series, [width / (Rsh * spacing)], shunt, shunt])
    injected = np.zeros(2 * cells + 4)
    injected[metal_a] = 1.0
    return network_potentials(start, end, cond, injected, metal_b)[metal_a]


def grid_edge_potentials(square_cond, to_metal):
    """Mean potentials of first and last columns for unit current from the left.

    square_cond is the conductance of each square cell (zero: no film there).
    """
    ny, nx = square_cond.shape
    index = np.arange(ny * nx).reshape(ny, nx)
    active = square_cond > 0
    ground = ny * nx
    start, end, cond = [], [], []
    for near, far in ((np.s_[:, :-1], np.s_[:, 1:]), (np.s_[:-1, :], np.s_[1:, :])):
        joined = active[near] & active[far]
        a, b = square_cond[near][joined], square_cond[far][joined]
        start.append(index[near][joined])
        end.append(index[far][joined])
        cond.append(2 * a * b / (a + b))
    # Empty cells are tied to ground so that the matrix stays regular.
    start.append(index.ravel())
    end.append(np.full(ny * nx, ground))
    cond.append(np.where(active, to_metal, 1.0).ravel())
    injected = np.zeros(ny * nx + 1)
    entry = index[:, 0][active[:, 0]]
    injected[entry] = 1.0 / len(entry)
    potential = network_potentials(np.concatenate(start), np.concatenate(end),
                                   np.concatenate(cond), injected, ground)
    exit_cells = index[:, -1][active[:, -1]]
    return potential[entry].mean(), potential[exit_cells].mean()


def extract(front, far, length, width):
    """LT, Rsk and rho_c from the two measured resistances."""
    transfer = length / np.arccosh(front / far)
    impedance = np.sqrt(front**2 - far**2)
    return transfer, width * impedance / transfer, width * impedance * transfer


# Round, rough typical parameters of a germanide contact on n-type Ge.
temperature = 300.0          # K
density_cm3 = 3e19
mobility_cm2 = 300.0
film_nm, consumed_nm = 100.0, 40.0
rho_c_cm2 = 1e-6
L, W = 1.5, 10.0
film_um, face_um = film_nm * 1e-3, consumed_nm * 1e-3
thin_um = film_um - face_um
rho_c = rho_c_cm2 * 1e8
Rsh = 1 / (const.e * density_cm3 * mobility_cm2 * film_nm * 1e-7)
Rsk = Rsh * film_um / thin_um
LT = np.sqrt(rho_c / Rsk)
Z = np.sqrt(Rsk * rho_c) / W
u = L / LT
Rf, Re = Z / np.tanh(u), Z / np.sinh(u)

# Potential profile and edge resistances, over a wide range of parameters.
for sheet, specific, length in ((Rsk, rho_c, L), (30.0, 400.0, 1.0),
                                (300.0, 50.0, 2.0), (80.0, 20.0, 0.3)):
    profile = contact_profile(sheet, specific, length, W)
    transfer = np.sqrt(specific / sheet)
    x = np.linspace(0, length, len(profile))
    formula = (np.sqrt(sheet * specific) / W * np.cosh((length - x) / transfer)
               / np.sinh(length / transfer))
    assert np.allclose(profile, formula, rtol=1e-4, atol=0)
    assert np.isclose(profile[0] / profile[-1], np.cosh(length / transfer), rtol=1e-4)
    found = extract(profile[0], profile[-1], length, W)
    assert np.allclose(found, (transfer, sheet, specific), rtol=1e-4)

# Simulated measurement: spacing series for Rf, open far edge for Re.
spacings = np.array([2.0, 4.0, 8.0, 16.0])
totals = np.array([two_contact_resistance(d, Rsh, Rsk, rho_c, L, W) for d in spacings])
slope, intercept = np.polyfit(spacings, totals, 1)
Rf_measured, Rsh_measured = intercept / 2, slope * W
Re_measured = contact_profile(Rsk, rho_c, L, W)[-1]
assert np.isclose(Rf_measured, Rf, rtol=1e-4)
assert np.isclose(Rsh_measured, Rsh, rtol=1e-4)
LT_found, Rsk_found, rho_found = extract(Rf_measured, Re_measured, L, W)
assert np.allclose((LT_found, Rsk_found, rho_found), (LT, Rsk, rho_c), rtol=1e-4)

# The shortcut that takes Rsk equal to Rsh.
def shortcut_length(front, sheet):
    return brentq(lambda s: s / np.tanh(L / s) - front * W / sheet, 0.02, 50.0)

LT_shortcut = shortcut_length(Rf_measured, Rsh_measured)
rho_shortcut = Rsh_measured * LT_shortcut**2
unmodified = contact_profile(Rsh, rho_c, L, W)
assert np.isclose(shortcut_length(unmodified[0], Rsh), np.sqrt(rho_c / Rsh), rtol=1e-4)
assert abs(LT_shortcut / LT - 1) > 0.1

# Error propagation and the best contact length for a fixed error in Re.
gain = 1 / (u * np.tanh(u))
small = 1e-5
shifted = L / np.arccosh(Rf / Re * (1 + small))
assert np.isclose((shifted / LT - 1) / small, -gain, rtol=1e-3)

def length_error(v, offset=1e-5):
    ratio = (1 / np.tanh(v)) / (1 / np.sinh(v) + offset)
    return abs(v / np.arccosh(ratio) - 1) / offset

best = minimize_scalar(length_error, bounds=(0.4, 4.0), method="bounded",
                       options={"xatol": 1e-7}).x
u_best = brentq(lambda v: v * np.tanh(v) - 1, 0.5, 3.0)
assert abs(best - u_best) < 2e-3
assert np.isclose(length_error(u), np.cosh(u) / u, rtol=1e-3)

# Conducting vertical faces at the two edges of a recessed contact.
front_only = contact_profile(Rsk, rho_c, L, W, front_face=face_um)
far_only = contact_profile(Rsk, rho_c, L, W, far_face=face_um)
ratio_far_face = np.cosh(u) + face_um / LT * np.sinh(u)
assert np.isclose(front_only[0] / front_only[-1], np.cosh(u), rtol=1e-4)
assert front_only[0] < 0.99 * Rf
assert np.isclose(far_only[0] / far_only[-1], ratio_far_face, rtol=1e-4)
LT_far_face = L / np.arccosh(far_only[0] / far_only[-1])

# Full cross-section: side faces, current spreading and film depth together.
h = 0.005
lead = 0.5
n_lead, n_contact = round(lead / h), round(L / h)
n_film, n_thin = round(film_um / h), round(thin_um / h)
resistivity = Rsh * film_um
section = np.full((n_film, 2 * n_lead + n_contact), W / resistivity)
under = slice(n_lead, n_lead + n_contact)
section[n_thin:, under] = 0.0
to_metal = np.zeros_like(section)
face_cond = h * W / (rho_c + resistivity * h / 2)
to_metal[n_thin - 1, under] += face_cond
to_metal[n_thin:, n_lead - 1] += face_cond
to_metal[n_thin:, n_lead + n_contact] += face_cond
v_left, Re_section = grid_edge_potentials(section, to_metal)
Rf_section = v_left - Rsh * (lead - h / 2) / W
LT_section, Rsk_section, rho_section = extract(Rf_section, Re_section, L, W)
assert np.isclose(Rf_section / Re_section, ratio_far_face, rtol=0.02)

# Film depth alone: lowest decaying mode above an insulating film bottom.
decay = brentq(lambda k: k * np.tan(k * thin_um) - thin_um / LT**2, 0.1 / LT, 2 / LT)
LT_depth = 1 / decay
assert np.isclose(LT_depth / LT - 1, thin_um**2 / (6 * LT**2), rtol=0.02)

# Plan view: film that extends beyond the sides of the contact.
def plan_view(side_gap, cell=0.05, run=2.0):
    n_run, n_long = round(run / cell), round(L / cell)
    n_half, n_gap = round(W / 2 / cell), round(side_gap / cell)
    sheet = np.full((n_half + n_gap, 2 * n_run + n_long), 1 / Rsh)
    metal = np.zeros_like(sheet)
    sheet[:n_half, n_run:n_run + n_long] = 1 / Rsk
    metal[:n_half, n_run:n_run + n_long] = cell**2 / rho_c
    left, right = grid_edge_potentials(sheet, metal)
    film_width = W + 2 * side_gap
    return left / 2 - Rsh * (run - cell / 2) / film_width, right / 2

assert np.allclose(plan_view(0.0), (Rf, Re), rtol=3e-3)
side_gap = 0.2
Rf_gap, Re_gap = plan_view(side_gap)
LT_gap = L / np.arccosh(Rf_gap / Re_gap)

# Finite sheet resistance of the metal, drained and sensed at the far edge.
metal_sheet = 0.1
with_metal = contact_profile(Rsk, rho_c, L, W, metal_sheet=metal_sheet)
LT_metal = L / np.arccosh(with_metal[0] / with_metal[-1])

# Diode-like interface, current density proportional to exp(V/VT) - 1, so that
# current from film to metal is forward. For an n-type film that direction is
# reverse, and the shift of LT has the opposite sign. The law is an illustration:
# at this doping the current crosses the barrier mainly by tunnelling.
current = 10e-6
VT = const.k * temperature / const.e
entry_slope = -current * Rsk * LT / (W * VT)
mesh = np.linspace(0, u, 101)
guess = np.vstack([current * Z * np.cosh(u - mesh) / np.sinh(u) / VT,
                   -current * Z * np.sinh(u - mesh) / np.sinh(u) / VT])
diode = solve_bvp(lambda s, y: np.vstack([y[1], np.expm1(y[0])]),
                  lambda a, b: np.array([a[1] - entry_slope, b[1]]),
                  mesh, guess, tol=1e-8)
assert diode.success
LT_diode = L / np.arccosh(diode.sol(0)[0] / diode.sol(u)[0])

# Depletion below the contact, for a rough barrier and permittivity of Ge.
barrier_eV, permittivity = 0.5, 16.0
depletion_nm = 1e9 * np.sqrt(2 * permittivity * const.epsilon_0 * barrier_eV
                             / (const.e * density_cm3 * 1e6))


def percent(value):
    return 100 * (value / LT - 1)


print(f"Temperature: {temperature:.0f} K")
print(f"Electron density: {density_cm3:.1e} cm^-3")
print(f"Mobility: {mobility_cm2:.0f} cm2/Vs")
print(f"Film thickness outside / under contact: {film_nm:.0f} / {thin_um*1e3:.0f} nm")
print(f"Contact length L and width W: {L:.2f} and {W:.1f} um")
print(f"Input specific contact resistance: {rho_c_cm2:.2e} ohm cm2")
print(f"Sheet resistance outside, Rsh: {Rsh:.2f} ohm/sq")
print(f"Sheet resistance under contact, Rsk: {Rsk:.2f} ohm/sq")
print(f"Transfer length LT from inputs: {LT:.4f} um")
print(f"L/LT: {u:.4f}")
print(f"Z: {Z:.3f} ohm")
print(f"Formula Rf: {Rf:.3f} ohm")
print(f"Formula Re: {Re:.3f} ohm")
print(f"cosh(L/LT): {np.cosh(u):.4f}")
for d, total in zip(spacings, totals):
    print(f"Network, two contacts at spacing {d:.0f} um: {total:.3f} ohm")
print(f"Fitted slope: {slope:.4f} ohm/um")
print(f"Fitted intercept: {intercept:.3f} ohm")
print(f"Network Rf (half intercept): {Rf_measured:.3f} ohm")
print(f"Network Re: {Re_measured:.3f} ohm")
print(f"Network ratio Rf/Re: {Rf_measured/Re_measured:.4f}")
print(f"Recovered LT: {LT_found:.4f} um = {LT_found*1e3:.1f} nm")
print(f"Recovered Rsk: {Rsk_found:.2f} ohm/sq")
print(f"Recovered rho_c: {rho_found:.2f} ohm um2 = {rho_found*1e-8:.3e} ohm cm2")
print(f"Shortcut Rsk=Rsh, LT: {LT_shortcut:.4f} um ({percent(LT_shortcut):+.1f} %)")
print(f"Shortcut Rsk=Rsh, rho_c: {rho_shortcut*1e-8:.3e} ohm cm2")
print(f"LT error per 1 % error of ratio: {-gain:.3f} %")
print(f"Best L/LT for fixed absolute error of Re: {u_best:.4f}")
print(f"Best L for this LT: {u_best*LT:.3f} um")
print(f"Far side face alone, apparent LT: {LT_far_face:.4f} um ({percent(LT_far_face):+.2f} %)")
print(f"Cross-section Rf and Re: {Rf_section:.3f} and {Re_section:.3f} ohm")
print(f"Cross-section apparent LT: {LT_section:.4f} um ({percent(LT_section):+.2f} %)")
print(f"Cross-section apparent Rsk: {Rsk_section:.2f} ohm/sq")
print(f"Cross-section apparent rho_c: {rho_section*1e-8:.3e} ohm cm2")
print(f"Film depth alone, change of LT: {percent(LT_depth):+.3f} %")
print(f"Side gap on each side: {side_gap:.2f} um")
print(f"Side gap Rf and Re: {Rf_gap:.3f} and {Re_gap:.3f} ohm")
print(f"Side gap apparent LT: {LT_gap:.4f} um ({percent(LT_gap):+.2f} %)")
print(f"Metal sheet resistance: {metal_sheet:.2f} ohm/sq")
print(f"Metal resistance, change of apparent LT: {percent(LT_metal):+.3f} %")
print(f"Measuring current: {current*1e6:.0f} uA")
print(f"Front and end voltages: {current*Rf*1e6:.1f} and {current*Re*1e6:.1f} uV")
print(f"Thermal voltage: {VT*1e3:.2f} mV")
print(f"Diode-like interface, forward current, change of apparent LT: {percent(LT_diode):+.3f} %")
print(f"Assumed barrier and relative permittivity: {barrier_eV:.1f} eV and {permittivity:.0f}")
print(f"Depletion width under contact: {depletion_nm:.2f} nm")
print(f"Depleted share of thinned film: {100*depletion_nm/(thin_um*1e3):.1f} %")
print("checks complete")
```

Output:

```
Temperature: 300 K
Electron density: 3.0e+19 cm^-3
Mobility: 300 cm2/Vs
Film thickness outside / under contact: 100 / 60 nm
Contact length L and width W: 1.50 and 10.0 um
Input specific contact resistance: 1.00e-06 ohm cm2
Sheet resistance outside, Rsh: 69.35 ohm/sq
Sheet resistance under contact, Rsk: 115.58 ohm/sq
Transfer length LT from inputs: 0.9301 um
L/LT: 1.6126
Z: 10.751 ohm
Formula Rf: 11.641 ohm
Formula Re: 4.464 ohm
cosh(L/LT): 2.6077
Network, two contacts at spacing 2 um: 37.152 ohm
Network, two contacts at spacing 4 um: 51.022 ohm
Network, two contacts at spacing 8 um: 78.762 ohm
Network, two contacts at spacing 16 um: 134.242 ohm
Fitted slope: 6.9350 ohm/um
Fitted intercept: 23.282 ohm
Network Rf (half intercept): 11.641 ohm
Network Re: 4.464 ohm
Network ratio Rf/Re: 2.6077
Recovered LT: 0.9301 um = 930.1 nm
Recovered Rsk: 115.58 ohm/sq
Recovered rho_c: 100.00 ohm um2 = 1.000e-06 ohm cm2
Shortcut Rsk=Rsh, LT: 1.3502 um (+45.2 %)
Shortcut Rsk=Rsh, rho_c: 1.264e-06 ohm cm2
LT error per 1 % error of ratio: -0.671 %
Best L/LT for fixed absolute error of Re: 1.1997
Best L for this LT: 1.116 um
Far side face alone, apparent LT: 0.9065 um (-2.54 %)
Cross-section Rf and Re: 11.151 and 4.075 ohm
Cross-section apparent LT: 0.9012 um (-3.11 %)
Cross-section apparent Rsk: 115.18 ohm/sq
Cross-section apparent rho_c: 9.354e-07 ohm cm2
Film depth alone, change of LT: +0.069 %
Side gap on each side: 0.20 um
Side gap Rf and Re: 11.419 and 4.609 ohm
Side gap apparent LT: 0.9634 um (+3.58 %)
Metal sheet resistance: 0.10 ohm/sq
Metal resistance, change of apparent LT: +0.035 %
Measuring current: 10 uA
Front and end voltages: 116.4 and 44.6 uV
Thermal voltage: 25.85 mV
Diode-like interface, forward current, change of apparent LT: -0.055 %
Assumed barrier and relative permittivity: 0.5 eV and 16
Depletion width under contact: 5.43 nm
Depleted share of thinned film: 9.0 %
checks complete
```
